# Comment on the claim that DFT+U cures strong correlation: verification in Python

```python
"""
Result under test: for one s orbital with spin occupations n_up, n_dn, the Dudarev
term E_U = (U/2) * sum_s n_s (1 - n_s) adds U/4 at (1/2, 1/2), where the exact
energy equals that at (1, 0).  It therefore enlarges a positive static correlation
error, while it reduces the fractional-charge error of a convex functional.

Symbols: U effective interaction (eV); delta 2s charge in the one-spin path;
m spin polarization at one 2s electron; t hopping of the two-site model (eV).
Lithium is treated with PBE in a basis of s functions (spherical atom).
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.linalg import eigh
from scipy.optimize import linprog, minimize_scalar
from pyscf import gto, dft, lib

HARTREE = physical_constants["Hartree energy in eV"][0]


def dudarev(u, n_up, n_dn):
    return 0.5 * u * (n_up * (1 - n_up) + n_dn * (1 - n_dn))


# ---------- one orbital: exact ensemble and origin of the term ----------
u_model = 4.0
double_occ = np.diag([0.0, 0.0, 0.0, 1.0])  # states: empty, down, up, both
for n_up in np.linspace(0, 1, 5):
    for n_dn in np.linspace(0, 1, 5):
        total = n_up + n_dn
        best = linprog([0, 0, 0, u_model],
                       A_eq=[[1, 1, 1, 1], [0, 0, 1, 1], [0, 1, 0, 1]],
                       b_eq=[1, n_up, n_dn], bounds=[(0, 1)] * 4)
        assert best.success
        assert abs(best.fun - u_model * max(0.0, total - 1)) < 1e-7
        rho = np.kron(np.diag([1 - n_up, n_up]), np.diag([1 - n_dn, n_dn]))
        mean_field = u_model * np.trace(rho @ double_occ)
        double_counting = 0.5 * u_model * total * (total - 1)
        assert abs(mean_field - double_counting
                   - dudarev(u_model, n_up, n_dn)) < 1e-12

# ---------- lithium atom with fractional 2s occupations ----------
exponents = [0.01 * 2.2**k for k in range(17)]
mol = gto.M(atom="Li 0 0 0", spin=1, verbose=0,
            basis={"Li": [[0, [a, 1.0]] for a in exponents]})
overlap = mol.intor("int1e_ovlp")
core_h = mol.intor("int1e_kin") + mol.intor("int1e_nuc")
core_orbitals = eigh(core_h, overlap)[1]


def lithium(n_up, n_dn, u=0.0, phi=None, start=None):
    """Self-consistent PBE, or PBE+U with fixed projector phi; energies in eV."""
    occ = np.zeros((2, mol.nao))
    occ[:, 0] = 1.0
    occ[0, 1], occ[1, 1] = n_up, n_dn
    if start is None:
        start = np.array([(core_orbitals * o) @ core_orbitals.T for o in occ])
    mf = dft.UKS(mol)
    mf.xc = "PBE"
    mf.grids.atom_grid = {"Li": (120, 50)}
    mf.grids.prune = None
    mf.conv_tol = 1e-10
    mf.max_cycle = 200
    mf.get_occ = lambda *args, **kwargs: occ
    if phi is not None:
        plain_veff = mf.get_veff
        s_phi = overlap @ phi
        u_au = u / HARTREE

        def veff_with_u(mol_=None, dm=None, *args, **kwargs):
            v = plain_veff(mol_, dm)
            n = [s_phi @ np.asarray(dm[s]) @ s_phi for s in (0, 1)]
            shift = np.array([u_au * (0.5 - x) * np.outer(s_phi, s_phi)
                              for x in n])
            return lib.tag_array(np.array(v) + shift, ecoul=v.ecoul,
                                 exc=v.exc + dudarev(u_au, *n), vj=v.vj, vk=None)

        mf.get_veff = veff_with_u
    energy = mf.kernel(dm0=start)
    assert mf.converged
    return {"E": energy * HARTREE,
            "level": np.array([mf.mo_energy[s][1] for s in (0, 1)]) * HARTREE,
            "dm": np.array(mf.make_rdm1()), "C": np.array(mf.mo_coeff)}


deltas = [0.0, 0.25, 0.5, 0.75, 1.0]
charge = {d: lithium(d, 0.0) for d in deltas}
e_ion, e_atom = charge[0.0]["E"], charge[1.0]["E"]
deviation = {d: charge[d]["E"] - (1 - d) * e_ion - d * e_atom for d in deltas}
u_li = -8 * deviation[0.5]
u_slopes = charge[1.0]["level"][0] - charge[0.0]["level"][0]
assert u_li > 0 and u_slopes > 0
for d in (0.25, 0.75):
    assert deviation[d] < 0
    assert abs(deviation[d] + dudarev(u_li, d, 0)) < 0.5 * abs(deviation[d])

spin = {1.0: charge[1.0], 0.5: lithium(0.75, 0.25), 0.0: lithium(0.5, 0.5)}
spin_error = {m: spin[m]["E"] - e_atom for m in spin}
assert spin_error[0.0] > spin_error[0.5] > 0
spin_error_u = {m: spin_error[m] + dudarev(u_li, (1 + m) / 2, (1 - m) / 2)
                for m in spin}

# Self-consistent PBE+U, projector fixed to the 2s orbital of the symmetric atom
phi_2s = spin[0.0]["C"][0][:, 1]
average = charge[1.0]["dm"].mean(axis=0)
sym_u = lithium(0.5, 0.5, u_li, phi_2s, np.array([average, average]))
pol_u = lithium(1.0, 0.0, u_li, phi_2s, charge[1.0]["dm"])
half_u = lithium(0.5, 0.0, u_li, phi_2s, charge[0.5]["dm"])
ion_u = lithium(0.0, 0.0, u_li, phi_2s, charge[0.0]["dm"])
rise = sym_u["E"] - spin[0.0]["E"]
level_shift = sym_u["level"][0] - spin[0.0]["level"][0]
scf_spin_error = sym_u["E"] - pol_u["E"]
scf_deviation = half_u["E"] - 0.5 * (ion_u["E"] + pol_u["E"])
assert abs(rise - u_li / 4) < 1e-4
assert abs(level_shift) < 1e-3
assert scf_spin_error > spin_error[0.0]
assert abs(scf_deviation) < 0.5 * abs(deviation[0.5])

# ---------- two-site Hubbard model, one up and one down electron ----------
t = 0.1
hop = np.array([[0.0, -t], [-t, 0.0]])
hamiltonian = (np.kron(hop, np.eye(2)) + np.kron(np.eye(2), hop)
               + u_model * np.diag([1.0, 0.0, 0.0, 1.0]))
values, vectors = np.linalg.eigh(hamiltonian)
e_exact = values[0]
amplitude = vectors[:, 0].reshape(2, 2)  # rows: up site, columns: down site
site_up = (amplitude**2).sum(axis=1)
site_dn = (amplitude**2).sum(axis=0)
assert np.allclose(site_up, 0.5) and np.allclose(site_dn, 0.5)


def determinant(theta):
    up = np.array([np.cos(theta), np.sin(theta)])
    return np.kron(up, up[::-1])


def mean_energy(theta):
    state = determinant(theta)
    return state @ hamiltonian @ state


def spin_squared(state):
    c = state.reshape(2, 2)
    return 2 * np.sum(((c - c.T) / 2)**2)


e_symmetric = mean_energy(np.pi / 4)
orbital = np.ones(2) / np.sqrt(2)
site_charge = 2 * orbital**2
e_parent = (2 * orbital @ hop @ orbital
            + np.sum(0.5 * u_model * site_charge * (site_charge - 1)))
broken = minimize_scalar(mean_energy, bounds=(0, np.pi / 4), method="bounded",
                         options={"xatol": 1e-10})
s2_broken = spin_squared(determinant(broken.x))
assert abs(e_symmetric - e_parent - 2 * dudarev(u_model, 0.5, 0.5)) < 1e-10
assert abs(e_symmetric - e_exact) > abs(e_parent - e_exact)
assert abs(broken.fun - e_exact) < abs(e_parent - e_exact)
assert spin_squared(vectors[:, 0]) < 1e-10 and s2_broken > 0.5

# ---------- printed numbers ----------
print("Lithium atom, PBE, s-function basis")
print(f"number of s functions: {mol.nao}")
print(f"smallest, largest exponent: {min(exponents):.3f}, "
      f"{max(exponents):.0f} bohr^-2")
print(f"total energy of Li: {e_atom:.4f} eV")
print(f"E(Li+) - E(Li): {e_ion - e_atom:.4f} eV")
print(f"2s level in Li+ (empty): {charge[0.0]['level'][0]:.4f} eV")
print(f"2s level in Li (occupied spin): {charge[1.0]['level'][0]:.4f} eV")
print(f"U from half-charge deviation: {u_li:.4f} eV")
print(f"U from difference of the two levels: {u_slopes:.4f} eV")
print("Fractional charge: deviation from the straight line")
for d in (0.25, 0.5, 0.75):
    term = dudarev(u_li, d, 0)
    print(f"delta={d:.2f}: PBE {deviation[d]:.4f}, term {term:.4f}, "
          f"sum {deviation[d] + term:.4f} eV")
print("Fractional spin: energy above the polarized atom")
for m in (1.0, 0.5, 0.0):
    print(f"m={m:.1f}: PBE {spin_error[m]:.4f}, "
          f"term {spin_error_u[m] - spin_error[m]:.4f}, "
          f"sum {spin_error_u[m]:.4f} eV")
print(f"U/4: {u_li / 4:.4f} eV")
print(f"growth factor of static correlation error: "
      f"{spin_error_u[0.0] / spin_error[0.0]:.2f}")
print(f"U that would cancel the spin error: {-4 * spin_error[0.0]:.4f} eV")
print(f"with level-difference U, spin error: "
      f"{spin_error[0.0] + u_slopes / 4:.4f} eV")
print(f"with level-difference U, half-charge deviation: "
      f"{deviation[0.5] + u_slopes / 8:.4f} eV")
print("Self-consistent PBE+U, fixed 2s projector")
print(f"rise of the half-up half-down atom: {rise:.4f} eV")
print(f"shift of its 2s level: {abs(level_shift):.4f} eV (magnitude)")
print(f"static correlation error: {scf_spin_error:.4f} eV")
print(f"half-charge deviation: {scf_deviation:.4f} eV")
print("Two-site Hubbard model")
print(f"t: {t:.1f} eV, U: {u_model:.1f} eV")
print(f"exact site occupations up, down: {site_up[0]:.3f}, {site_dn[0]:.3f}")
print(f"exact energy: {e_exact:.5f} eV")
print(f"parent functional, symmetric: {e_parent:.5f} eV")
print(f"parent plus U term, symmetric: {e_symmetric:.5f} eV")
print(f"parent plus U term, broken symmetry: {broken.fun:.5f} eV")
print(f"<S^2> of broken-symmetry state: {s2_broken:.4f} (units of hbar^2)")
print("verified")
```

It prints:

```
Lithium atom, PBE, s-function basis
number of s functions: 17
smallest, largest exponent: 0.010, 3011 bohr^-2
total energy of Li: -203.0544 eV
E(Li+) - E(Li): 5.5895 eV
2s level in Li+ (empty): -6.7916 eV
2s level in Li (occupied spin): -3.2283 eV
U from half-charge deviation: 4.5656 eV
U from difference of the two levels: 3.5633 eV
Fractional charge: deviation from the straight line
delta=0.25: PBE -0.4089, term 0.4280, sum 0.0191 eV
delta=0.50: PBE -0.5707, term 0.5707, sum 0.0000 eV
delta=0.75: PBE -0.4383, term 0.4280, sum -0.0103 eV
Fractional spin: energy above the polarized atom
m=1.0: PBE 0.0000, term 0.0000, sum 0.0000 eV
m=0.5: PBE 0.2254, term 0.8561, sum 1.0815 eV
m=0.0: PBE 0.2937, term 1.1414, sum 1.4351 eV
U/4: 1.1414 eV
growth factor of static correlation error: 4.89
U that would cancel the spin error: -1.1749 eV
with level-difference U, spin error: 1.1846 eV
with level-difference U, half-charge deviation: -0.1253 eV
Self-consistent PBE+U, fixed 2s projector
rise of the half-up half-down atom: 1.1414 eV
shift of its 2s level: 0.0000 eV (magnitude)
static correlation error: 1.4330 eV
half-charge deviation: -0.0013 eV
Two-site Hubbard model
t: 0.1 eV, U: 4.0 eV
exact site occupations up, down: 0.500, 0.500
exact energy: -0.00998 eV
parent functional, symmetric: -0.20000 eV
parent plus U term, symmetric: 1.80000 eV
parent plus U term, broken symmetry: -0.00500 eV
<S^2> of broken-symmetry state: 0.9975 (units of hbar^2)
verified
```
